\section{Pulse pitch and the depth of a scanned laser groove}

\subsection{Premises and the step under examination}

A pulsed Gaussian beam moves along $x$ over a flat surface, with lateral coordinate $y$. Depth is counted positive downwards. The beam radius $w$ is the distance from the axis at which the fluence has fallen to $1/e^2$ of its peak $F_0$, so that a pulse centred at the origin delivers
\begin{equation}
F(x,y)=F_0\,\exp\!\left[-\frac{2(x^2+y^2)}{w^2}\right].
\label{eq:gauss}
\end{equation}
Four premises define the model.
\begin{enumerate}
\item A pulse removes the depth $\delta\ln(F/F_{\mathrm{th}})$ where $F>F_{\mathrm{th}}$ and nothing elsewhere. The constants $\delta$ and $F_{\mathrm{th}}$ are the same for every pulse and at every depth.
\item The fluence at a point is given by Eq.~(\ref{eq:gauss}), whatever the depth and slope already produced there.
\item The beam is at rest during a pulse. Pulses follow at the rate $f$ while the scan speed is $v$, so their centres lie at $x=nd$, with integer $n$ and pitch $d=v/f$. The row extends beyond the point considered by more than the radius of one ablated spot on either side.
\item The pulses overlap so densely that the sum over $n$ may be replaced by an integral.
\end{enumerate}
The fourth premise is the one dropped below; the first three are kept throughout.

With $L=\ln(F_0/F_{\mathrm{th}})>0$ and
\begin{equation}
\Lambda(y)=L-\frac{2y^2}{w^2},
\label{eq:lambda}
\end{equation}
the depth after one pass is, for $\Lambda>0$,
\begin{equation}
z(x,y)=\delta\sum_{n}\max\!\left[0,\;\Lambda-\frac{2(x-nd)^2}{w^2}\right].
\label{eq:sum}
\end{equation}
This sum uses premises 1 to 3. A pulse contributes if its centre lies within the distance
\begin{equation}
a(y)=w\sqrt{\Lambda/2}=\sqrt{R^2-y^2},\qquad R=w\sqrt{L/2},
\label{eq:chord}
\end{equation}
measured along $x$. Here $R$ is the radius of the spot ablated by one pulse, and $2a$ is the chord of that spot at offset $y$.

Premise 4 enters at this point. Replacing $\sum_n$ by $d^{-1}\int dx'$ gives
\begin{equation}
\bar z(y)=\frac{\delta}{d}\int_{-a}^{a}\left(\Lambda-\frac{2x'^2}{w^2}\right)dx'
=\frac{2\sqrt2}{3}\,\frac{\delta f w}{v}\,\Lambda^{3/2}.
\label{eq:mean}
\end{equation}
At $y=0$ the factor $\Lambda^{3/2}$ becomes $[\ln(F_0/F_{\mathrm{th}})]^{3/2}$, and Eq.~(\ref{eq:mean}) then gives the central depth of the groove under premise 4. The integral has removed every trace of the individual pulse positions, and the task is to restore them.

\subsection{What the integral gets right}

Measure lengths along the scan in units of the pitch: $u=x/d$ and $r=a/d$. Since $2a^2/w^2=\Lambda$, Eq.~(\ref{eq:sum}) becomes
\begin{equation}
z=\delta\Lambda\,S(u),\qquad
S(u)=\sum_n\max\!\left[0,\;1-\frac{(u-n)^2}{r^2}\right].
\label{eq:S}
\end{equation}
The function $S$ is continuous, even, and periodic with period 1. Its Fourier coefficients are integrals over a single parabola, because the sum over $n$ joins the unit intervals into the whole axis:
\begin{equation}
c_m=\int_{-r}^{r}\left(1-\frac{s^2}{r^2}\right)\cos(ks)\,ds
=\frac{4\,[\sin(kr)-kr\cos(kr)]}{k^3r^2},\qquad k=2\pi m .
\label{eq:cm}
\end{equation}
For $m=0$ the integral is $c_0=4r/3$, and $\delta\Lambda\cdot 4r/3$ is the depth $\bar z$ of Eq.~(\ref{eq:mean}). The average of the depth over one pitch therefore equals $\bar z$ for any pitch, dense or not. Dropping premise 4 leaves the average unchanged and adds a periodic ripple around it.

A balance of removed volume confirms this. One pulse removes
\begin{equation}
V=\int_0^R 2\pi\rho\,\delta\left(L-\frac{2\rho^2}{w^2}\right)d\rho=\frac{\pi}{4}\,\delta w^2L^2,
\label{eq:volume}
\end{equation}
and the integral of $\bar z(y)$ across the groove is $V/d$, which is one pulse volume per pitch. It also follows that a value of $\delta$ obtained from the depth averaged over a whole number of pitches carries no error from premise 4.

\subsection{The first correction}

The coefficients $c_m$ fall at least as fast as $1/m^2$, so the Fourier series converges absolutely to the continuous function $S$:
\begin{equation}
S(u)=\frac{4r}{3}+2\sum_{m\ge1}c_m\cos(2\pi mu).
\label{eq:fourier}
\end{equation}
Products of trigonometric functions are written as sums, with arguments $r+u$ and $r-u$. The remaining series are those of the Bernoulli polynomials $B_2(t)=t^2-t+\frac16$ and $B_3(t)=t^3-\frac32t^2+\frac12t$. With $\{t\}$ for the fractional part of $t$,
\begin{equation}
\sum_{m\ge1}\frac{\cos 2\pi mt}{m^2}=\pi^2B_2(\{t\}),\qquad
\sum_{m\ge1}\frac{\sin 2\pi mt}{m^3}=\frac{2\pi^3}{3}B_3(\{t\}).
\label{eq:bernoulli}
\end{equation}
Let $p=\{r+u\}$ and $q=\{r-u\}$. The cosine part of Eq.~(\ref{eq:cm}) gives the $B_2$ terms and the sine part gives the $B_3$ terms:
\begin{equation}
S(u)=\frac{4r}{3}-\frac{B_2(p)+B_2(q)}{r}+\frac{B_3(p)+B_3(q)}{3r^2}.
\label{eq:closed}
\end{equation}
The expression ends here because the single-pulse profile is a parabola. The first correction to the depth is the middle term,
\begin{equation}
z_1(x,y)=-\,\delta\,\frac{d\sqrt{2\Lambda}}{w}\,\bigl[B_2(p)+B_2(q)\bigr].
\label{eq:first}
\end{equation}
On $0\le t\le1$ the polynomial $B_2$ lies between $-\frac1{12}$ and $\frac16$, so
\begin{equation}
-\frac{d^2}{4a^2}\;\le\;\frac{z_1}{\bar z}\;\le\;\frac{d^2}{8a^2}.
\label{eq:range}
\end{equation}

The relative correction is of second order in the pitch because the removed depth goes to zero continuously at the threshold contour. A point that enters the reach of one more pulse gains nothing at that moment; the slope of its depth changes, and the depth itself does not jump. A rule that removed a fixed depth wherever $F>F_{\mathrm{th}}$ would behave differently. The depth would then be proportional to the number of pulse centres within reach. For non-integer $2r$ this number switches between two neighbouring integers around the mean $2r$, which is a relative step of $d/(2a)$, of first order in the pitch.

\subsection{Depth of the ripple and the shallowest point}

The extremes of the depth follow without expansion. Take $r\ge\frac12$, so that no stretch of the line at offset $y$ is missed by the pulses, and write
\begin{equation}
N=\lfloor 2r\rfloor,\qquad \kappa=2r-N .
\label{eq:nk}
\end{equation}
The number of contributing pulses is the number of integers between $u-r$ and $u+r$. It equals $N$ or $N+1$ and has the average $2r$ over a period. Hence $N+1$ pulses contribute on an arc of length $\kappa$, and $N$ pulses on an arc of length $1-\kappa$. The arcs meet at the points $u=\pm r$ (modulo 1), where the edge of an ablated spot crosses the line.

By the evenness and periodicity of $S$, each arc is symmetric about its centre $u_c$, which is either a pulse centre ($u_c=0$) or a point midway between two centres ($u_c=\frac12$). An odd number of pulses belongs to the first case and an even number to the second. If $\nu$ pulses contribute on an arc, the sum of $\nu$ equal parabolas is
\begin{equation}
S(u)=S(u_c)-\frac{\nu\,(u-u_c)^2}{r^2}.
\label{eq:arc}
\end{equation}
The floor is thus deepest at an arc centre and shallowest where arcs meet. Both meeting points have the same depth, since $S$ is even. Inserting half the arc length for $u-u_c$ and using $\Lambda/r^2=2d^2/w^2$ gives the peak-to-valley height of the ripple:
\begin{equation}
\Delta z=\frac{\delta d^2}{2w^2}\,
\max\!\left[(N+1)\kappa^2,\;N(1-\kappa)^2\right].
\label{eq:ripple}
\end{equation}
To lowest order in $1/r$ both $N$ and $N+1$ may be replaced by $2r$, and
\begin{equation}
\Delta z_1=\frac{\delta d\sqrt{2\Lambda}}{2w}\,\bigl[\max(\kappa,1-\kappa)\bigr]^2 .
\label{eq:ripple1}
\end{equation}
The last factor runs from $\frac14$ at $\kappa=\frac12$ to 1 at $\kappa=0$. At this order a groove whose chord is a half-odd multiple of the pitch has a quarter of the ripple given by the same prefactor for an integer multiple.

The shallowest point has $p=\kappa$ and $q=0$ in Eq.~(\ref{eq:closed}). Its relative shortfall from the average is
\begin{equation}
\sigma=1-\frac{z_{\min}}{\bar z}
=\frac{d^2}{4a^2}\left[1-3\kappa(1-\kappa)\left(1-\frac{\kappa-\frac12}{3r}\right)\right].
\label{eq:short}
\end{equation}
For $r\ge\frac12$ the inner parenthesis is positive, so the square bracket does not exceed 1. Therefore
\begin{equation}
z_{\min}\ge\bar z\left(1-\frac{d^2}{4a^2}\right),
\label{eq:bound}
\end{equation}
with equality when $2a/d$ is an integer. This bound includes the $B_3$ term and holds up to $d=2a$, where its right-hand side reaches zero.

\subsection{Size of the correction for a low-$k$ stack}

Ultraviolet nanosecond pulses groove a low-$k$ stack on silicon. The stack is modelled as one homogeneous layer with an assumed thickness of 5 $\mu$m, an assumed depth constant $\delta=$ 150 nm and an assumed threshold $F_{\mathrm{th}}=$ 0.5 J/cm$^2$. The wavelength and pulse duration enter through these two ablation constants. The beam has $w=$ 10 $\mu$m and $F_0=$ 5 J/cm$^2$, and the pulse rate is 100 kHz. The numbers below are results of this model.

The logarithm is $L=$ 2.30, and one pulse ablates a spot of radius $R=$ 10.7 $\mu$m. Table~\ref{tab:speeds} gives the central line, $y=0$, for three scan speeds. In each case the average depth plus the full ripple is smaller than the layer thickness, so the groove ends inside the stack and the constants of the silicon below are not needed.

\begin{table}[h]
\caption{Central depth and ripple of the model groove. $\Delta z_1$ is the lowest-order ripple of Eq.~(\ref{eq:ripple1}), $\Delta z$ the full ripple of Eq.~(\ref{eq:ripple}), and $\sigma$ the shortfall of Eq.~(\ref{eq:short}).}
\label{tab:speeds}
\begin{tabular}{lccc}
\hline
$v$ (mm/s) & 150 & 300 & 600 \\
\hline
$d$ ($\mu$m) & 1.50 & 3 & 6 \\
$2R/d$ & 14.3 & 7.15 & 3.58 \\
$\bar z$ ($\mu$m) & 3.29 & 1.65 & 0.824 \\
$\Delta z_1$ (nm) & 11.6 & 34.6 & 32.1 \\
$\Delta z$ (nm) & 11.4 & 33.9 & 35.9 \\
$\Delta z/\bar z$ (\%) & 0.345 & 2.06 & 4.36 \\
$\sigma$ (\%) & 0.174 & 1.17 & 2.17 \\
\hline
\end{tabular}
\end{table}

At 300 mm/s the integral formula gives a central depth of 1.65 $\mu$m. The floor undulates about this value by 33.9 nm from peak to valley, and its shallowest points lie 1.17 \% above the average floor level, as a fraction of the average depth. The deepest points are at the pulse centres. At 600 mm/s they lie midway between the centres, because the arc with an even number of pulses now sets the maximum.

The ripple depends on the fractional part $\kappa$ as well as on the pitch, so a small change of speed can reduce it. For fixed $N$, the two quantities to compare are $(N+1)\kappa^2/(N+\kappa)^2$, which rises with $\kappa$, and $N(1-\kappa)^2/(N+\kappa)^2$, which falls. Their larger value is least where they are equal:
\begin{equation}
\kappa_*=\frac{\sqrt N}{\sqrt N+\sqrt{N+1}},\qquad
v_*=\frac{2Rf}{N+\kappa_*}.
\label{eq:opt}
\end{equation}
This choice minimises the ripple relative to the average depth, because $\Delta z/\bar z$ at the centre contains a further factor proportional to $1/r$, which falls by a smaller fraction than the first quantity rises and reinforces the fall of the second. With the $N=$ 7 of the middle column, $v_*=$ 287 mm/s. The ripple is then 11.5 nm, less than half of its value at 300 mm/s.

A tolerance on the shallowest point is certain to be met up to a speed that follows from the bound. If the shortfall is not to exceed a fraction $\eta$, with $0<\eta\le1$, Eq.~(\ref{eq:bound}) at $y=0$ shows that it is sufficient to have
\begin{equation}
v\le fw\sqrt{2L\eta}.
\label{eq:speed}
\end{equation}
For $\eta=$ 1 \% this speed is 215 mm/s. At this speed $2R/d=1/\sqrt\eta=$ 10, an integer, so the shortfall equals the tolerance there.

\subsection{Towards the groove edge}

Away from the centre the chord shortens and the same pitch is a coarser sampling of it. The bound on the shortfall becomes
\begin{equation}
\sigma\le\frac{d^2}{4(R^2-y^2)},
\label{eq:edgebound}
\end{equation}
which grows with $|y|$. At 300 mm/s it is 1.95 \% at the centre and 4.40 \% at $y=$ 8 $\mu$m, where the average depth has fallen to 0.487 $\mu$m.

The bound reaches 1 when the chord equals the pitch. For $d<2R$ this happens at
\begin{equation}
y_c=\sqrt{R^2-\frac{d^2}{4}} .
\label{eq:yc}
\end{equation}
For $|y|<y_c$ every point is ablated by at least one pulse. Between $y_c$ and $R$ the ablated stretches are separated by untouched ones, and the rim of the groove is a row of circular arcs. The smooth profile of Eq.~(\ref{eq:mean}) places the rim at $|y|=R$; midway between pulse centres it lies closer to the axis by $R-y_c$, which is 105 nm at 300 mm/s. In this outer strip $\bar z(y)$ remains the average along the scan, although parts of the line have zero depth.